**Border-trap depth probed per decade of frequency**

For elastic tunnelling through a flat barrier, the probed depth moves inward by $\ln10/(2\kappa)$ per decade of decreasing frequency, where $\kappa=\sqrt{2mE_b}/\hbar$, $m$ is the oxide effective mass and $E_b$ the barrier seen from the trap level. With $m=0.42\,m_0$ and $E_b=2.7$ eV, the output gives 0.211 nm. The program asserts that lifetimes from complex resonance energies agree with the derived width and grow tenfold over one step. It also asserts the occupancy response by time integration, the position and width of the loss window, the in-phase capacitance step, and the field-dependent exponent against Airy functions. The printed depths for two prefactors differ by 1.20 nm, although their steps are equal. The effects of changed mass and barrier, unequal driving, conserved momentum and thermal activation are computed as estimates and are not asserted.

## Numerical verification

```python
"""
Result under test: elastic tunnelling to an oxide trap at depth x takes the time
    tau(x) = tau0 * exp(2*kappa*x),   kappa = sqrt(2*m*Eb)/hbar,
so one decade of decreasing frequency moves the probed depth (omega*tau = 1)
inward by  step = ln(10)/(2*kappa), about 0.2 nm for Eb = 2.7 eV, m = 0.42 m0.
Eb: barrier from trap level to oxide band edge; m: oxide effective mass;
tau0: prefactor (time extrapolated to x = 0); omega: angular frequency.
Internal units: eV, nm, s. Masses are in units of the free-electron mass m0.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airye

q = const.e
hbar_eVs = const.hbar / q
h2_2m0 = const.hbar**2 / (2 * const.m_e) / q * 1e18     # eV nm^2
kB = const.k / q                                      # eV/K
barrier, m_ox = 2.7, 0.42
m_semi, level = 0.33, 0.05     # semiconductor mass; trap level above band edge (eV)


def decay(eb, mass):
    return np.sqrt(mass * eb / h2_2m0)


def decade_step(eb, mass):
    return np.log(10) / (2 * decay(eb, mass))


kappa = decay(barrier, m_ox)
step = decade_step(barrier, m_ox)
assert abs(step - 0.2) < 0.02

# --- Trap lifetime from the complex resonance energy of the matching problem ---
mp.mp.dps = 50


def resonance_lifetime(depth, ms):
    """Point trap in the barrier, outgoing wave in the semiconductor."""
    top = mp.mpf(level) + mp.mpf(barrier)
    h2 = mp.mpf(h2_2m0)
    k_trap = mp.sqrt(m_ox * mp.mpf(barrier) / h2)

    def determinant(energy):
        k = mp.sqrt(ms * energy / h2)
        kap = mp.sqrt(m_ox * (top - energy) / h2)
        s = mp.exp(-kap * depth)
        # unknowns: semiconductor wave, growing wave (scaled), decaying wave,
        # value at the trap
        return mp.det(mp.matrix([
            [1, -s, -1, 0],
            [-1j * k / ms, -kap * s / m_ox, kap / m_ox, 0],
            [0, 1, s, -1],
            [0, -kap, kap * s, 2 * k_trap - kap]]))

    e0 = mp.mpf(level)
    root = mp.findroot(determinant, (mp.mpc(e0, -1e-7), mp.mpc(e0, -2e-7)),
                       solver="secant", tol=mp.mpf(10)**(-36), maxsteps=60)
    assert abs(root.real - e0) < 0.01 and root.imag < 0
    return float(mp.mpf(hbar_eVs) / (-2 * root.imag))


def prefactor_formula(ms):
    g = decay(level, ms) / ms / (kappa / m_ox)
    return hbar_eVs * (1 + g**2) / (8 * barrier * g)


lifetime_ratios = []
for ms in (m_semi, 1.0):
    for depth in (1.2, 1.8, 2.4):
        t_here = resonance_lifetime(depth, ms)
        t_next = resonance_lifetime(depth + step, ms)
        formula = prefactor_formula(ms) * np.exp(2 * kappa * depth)
        assert abs(t_here / formula - 1) < 2e-3
        assert abs(t_next / t_here - 10) < 0.02
        lifetime_ratios.append(t_next / t_here)
tau_fast = prefactor_formula(m_semi)
tau_slow = 1e-10

# --- Occupancy response from capture and emission integrated in time ---


def occupancy_response(w):
    """Complex response at omega*tau = w, with a large drive (time unit tau)."""
    drive = 0.3
    start = 2 * np.pi / w * np.ceil(25 * w / (2 * np.pi))
    times = start + np.linspace(0, 2 * np.pi / w, 401)

    def rate(t, f):
        fs = 0.4 + drive * np.cos(w * t)
        return fs * (1 - f) - f * (1 - fs)

    sol = solve_ivp(rate, (0, times[-1]), [0.4], t_eval=times,
                    rtol=1e-9, atol=1e-11, max_step=0.1 / w)
    f = sol.y[0][:-1]
    return 2 * np.mean(f * np.exp(-1j * w * times[:-1])) / drive


for w in (0.3, 1.0, 3.0):
    assert abs(occupancy_response(w) - 1 / (1 + 1j * w)) < 1e-5

# --- Window in depth and in-phase capacitance of a uniform trap density ---


def omega_tau(x, freq, tau0):
    return 2 * np.pi * freq * tau0 * np.exp(2 * kappa * x)


def loss(x, freq, tau0):
    wt = omega_tau(x, freq, tau0)
    return wt / (1 + wt**2)


def probed_depth(freq, tau0):
    return np.log(1 / (2 * np.pi * freq * tau0)) / (2 * kappa)


freqs = [1e6, 1e5, 1e4, 1e3]
grid = np.linspace(0, 6, 60001)
window = np.arccosh(2) / kappa
for tau0 in (tau_fast, tau_slow):
    peaks, in_phase = [], []
    for freq in freqs:
        guess = probed_depth(freq, tau0)
        # bracket deliberately not centred on the predicted maximum
        peak = minimize_scalar(lambda x: -loss(x, freq, tau0),
                               bounds=(guess - 0.31, guess + 0.47),
                               method="bounded", options={"xatol": 1e-9}).x
        assert abs(peak - guess) < 1e-5
        half = loss(peak, freq, tau0) / 2
        left = brentq(lambda x: loss(x, freq, tau0) - half, peak - 0.5, peak)
        right = brentq(lambda x: loss(x, freq, tau0) - half, peak, peak + 0.5)
        assert abs(right - left - window) < 1e-5
        peaks.append(peak)
        in_phase.append(np.trapezoid(1 / (1 + omega_tau(grid, freq, tau0)**2), grid)
                        if hasattr(np, "trapezoid") else
                        np.trapz(1 / (1 + omega_tau(grid, freq, tau0)**2), grid))
    assert np.allclose(np.diff(peaks), step, atol=2e-5)
    assert np.allclose(np.diff(in_phase), step, atol=2e-5)

trap_density = 1e19                                   # cm^-3 eV^-1
cap_step = q * trap_density * step * 1e-7 * 1e6         # uF/cm^2

# --- Oxide field: barrier falls with depth ---
field_MV = 2.0
field = field_MV * 0.1                                # V/nm


def field_exponent(x):
    return (4 * kappa / (3 * field * np.sqrt(barrier))
            * (barrier**1.5 - (barrier - field * x)**1.5))


def airy_exponent(x):
    """-ln of probability, with the slowly varying 1/kappa factor removed."""
    scale = (m_ox * field / h2_2m0)**(1 / 3)

    def log_bi(pos):
        z = scale * (barrier / field - pos)
        return np.log(airye(z)[2]) + 2 / 3 * z**1.5
    local = np.sqrt(1 - field * x / barrier)
    return 2 * (log_bi(0) - log_bi(x)) - np.log(local)


for x in (0.7, 1.5, 2.5):
    assert abs(airy_exponent(x) / field_exponent(x) - 1) < 2e-3


def field_depth(freq, tau0):
    target = np.log(1 / (2 * np.pi * freq * tau0))
    return brentq(lambda x: field_exponent(x) - target, 0, 8)


field_steps = [field_depth(1e3, t) - field_depth(1e4, t)
               for t in (tau_fast, tau_slow)]
assert field_steps[0] > field_steps[1] > step
fn_exponent = 4 * kappa * barrier / (3 * field)

# --- Other neglected effects ---
oxide_gap, hot = 9.0, 448.0
two_band = decade_step(barrier * (1 - barrier / oxide_gap), m_ox)
thermal = decade_step(barrier - kB * hot, m_ox)
lattice_a = 0.308                                     # nm, rough, 4H-SiC
k_valley = 2 * np.pi / (np.sqrt(3) * lattice_a)
momentum_step = np.log(10) / (2 * np.hypot(kappa, k_valley))
activation = 0.3                                      # eV, rough

semi_cap = 1.0                                        # uF/cm^2, rough
oxide_length = 3.9 * const.epsilon_0 / (semi_cap * 1e-2) * 1e9


def driven_centroid(freq):
    weight = loss(grid, freq, tau_slow) * (1 + grid / oxide_length)**2
    return np.sum(grid * weight) / np.sum(weight)


driven_step = driven_centroid(1e3) - driven_centroid(1e4)

print(f"Barrier: {barrier:.2f} eV; oxide mass: {m_ox:.2f} m0")
print(f"Decay constant kappa: {kappa:.3f} 1/nm; 2 kappa: {2*kappa:.2f} 1/nm")
print(f"Depth step per decade: {step:.4f} nm = {step*10:.3f} angstrom")
print(f"Loss window, full width at half maximum: {window:.3f} nm")
print(f"Resonance model: mass {m_semi:.2f} m0, level {level:.2f} eV above edge")
print(f"Lifetime ratio for one step deeper: {min(lifetime_ratios):.4f}"
      f" to {max(lifetime_ratios):.4f}")
print(f"Prefactor from resonance: {tau_fast:.2e} s; chosen slow: {tau_slow:.1e} s")
for freq in freqs:
    print(f"f = {freq/1e3:6.0f} kHz: 1/omega = {1/(2*np.pi*freq):.3e} s; depth"
          f" {probed_depth(freq, tau_fast):.3f} nm (resonance),"
          f" {probed_depth(freq, tau_slow):.3f} nm (slow)")
print(f"Depth difference between prefactors:"
      f" {probed_depth(1e3, tau_fast)-probed_depth(1e3, tau_slow):.3f} nm")
print(f"Trap density: {trap_density:.1e} cm^-3 eV^-1")
print(f"Trap capacitance gained per decade, if all trap levels exchange: {cap_step:.4f} uF/cm2")
print(f"Oxide field: {field_MV:.1f} MV/cm")
print(f"Step 10 to 1 kHz in field, prefactor held fixed: {field_steps[0]:.4f} nm (resonance),"
      f" {field_steps[1]:.4f} nm (slow)")
print(f"Distance to oxide band edge in field: {barrier/field:.1f} nm")
print(f"Fowler-Nordheim exponent in field: {fn_exponent:.1f} (dimensionless)")
print(f"Step for barrier 2.6 / 2.8 eV: {decade_step(2.6, m_ox):.4f} /"
      f" {decade_step(2.8, m_ox):.4f} nm")
print(f"Step for mass 0.37 / 0.47 m0: {decade_step(barrier, 0.37):.4f} /"
      f" {decade_step(barrier, 0.47):.4f} nm")
print(f"Step, two-band oxide, gap {oxide_gap:.1f} eV, same mass: {two_band:.4f} nm")
print(f"Step, barrier lowered by kT at {hot:.0f} K: {thermal:.4f} nm")
print(f"Semiconductor capacitance for driving test: {semi_cap:.1f} uF/cm2")
print(f"Oxide permittivity over that capacitance: {oxide_length:.2f} nm")
print(f"Centroid step 10 to 1 kHz, depth-dependent drive: {driven_step:.4f} nm")
print(f"SiC valley wave vector (a = {lattice_a:.3f} nm): {k_valley:.2f} 1/nm")
print(f"Step if that momentum were fully conserved (parabolic oxide band, extrapolated): {momentum_step:.4f} nm")
for temp in (300.0, hot):
    print(f"Activation {activation:.1f} eV at {temp:.0f} K: depth shallower by"
          f" {activation/(kB*temp*2*kappa):.3f} nm; one decade equals"
          f" {kB*temp*np.log(10):.4f} eV of activation energy")
print("verified")
```

It prints:

```
Barrier: 2.70 eV; oxide mass: 0.42 m0
Decay constant kappa: 5.456 1/nm; 2 kappa: 10.91 1/nm
Depth step per decade: 0.2110 nm = 2.110 angstrom
Loss window, full width at half maximum: 0.241 nm
Resonance model: mass 0.33 m0, level 0.05 eV above edge
Lifetime ratio for one step deeper: 9.9986 to 10.0000
Prefactor from resonance: 2.03e-16 s; chosen slow: 1.0e-10 s
f =   1000 kHz: 1/omega = 1.592e-07 s; depth 1.877 nm (resonance), 0.676 nm (slow)
f =    100 kHz: 1/omega = 1.592e-06 s; depth 2.088 nm (resonance), 0.887 nm (slow)
f =     10 kHz: 1/omega = 1.592e-05 s; depth 2.299 nm (resonance), 1.098 nm (slow)
f =      1 kHz: 1/omega = 1.592e-04 s; depth 2.510 nm (resonance), 1.309 nm (slow)
Depth difference between prefactors: 1.201 nm
Trap density: 1.0e+19 cm^-3 eV^-1
Trap capacitance gained per decade, if all trap levels exchange: 0.0338 uF/cm2
Oxide field: 2.0 MV/cm
Step 10 to 1 kHz in field, prefactor held fixed: 0.2341 nm (resonance), 0.2214 nm (slow)
Distance to oxide band edge in field: 13.5 nm
Fowler-Nordheim exponent in field: 98.2 (dimensionless)
Step for barrier 2.6 / 2.8 eV: 0.2150 / 0.2072 nm
Step for mass 0.37 / 0.47 m0: 0.2248 / 0.1995 nm
Step, two-band oxide, gap 9.0 eV, same mass: 0.2522 nm
Step, barrier lowered by kT at 448 K: 0.2126 nm
Semiconductor capacitance for driving test: 1.0 uF/cm2
Oxide permittivity over that capacitance: 3.45 nm
Centroid step 10 to 1 kHz, depth-dependent drive: 0.2106 nm
SiC valley wave vector (a = 0.308 nm): 11.78 1/nm
Step if that momentum were fully conserved (parabolic oxide band, extrapolated): 0.0887 nm
Activation 0.3 eV at 300 K: depth shallower by 1.064 nm; one decade equals 0.0595 eV of activation energy
Activation 0.3 eV at 448 K: depth shallower by 0.712 nm; one decade equals 0.0889 eV of activation energy
verified
```
